# Why the electron Auger matrix element vanishes at threshold: a numerical check

```python
"""Result under test: in the isotropic eight-band Kane model the conduction and
heavy-hole periodic functions at collinear wavevectors are orthogonal, so the
long-wavelength Coulomb matrix element of the electron Auger process
(conduction 1 + conduction 2 -> conduction 3 + filled heavy-hole state 4)
vanishes at threshold, where all wavevectors are collinear.
Symbols: A = hbar^2/(2 m0); GAP, SPLIT = band gap and spin-orbit splitting;
EP = Kane energy, P^2 = A*EP; MH = heavy-hole mass / m0; k in 1/nm; energies in
eV from the valence edge; b2 = J=3/2 weight of a conduction state.
Basis: S(up,down), then X,Y,Z each with spin (up,down)."""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize

A = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
COULOMB = const.e / const.epsilon_0 * 1e9          # e^2/eps0 in eV nm
# rough typical values, narrow-gap III-V regime; EPS_R is the static constant. The
# collision transfers about 0.39 eV, far above the phonon energies, so a value near
# 12.5 suits it better and would raise the screened amplitudes by about a fifth.
GAP, SPLIT, EP, MH = 0.35, 0.40, 18.0, 0.40
TEMPERATURE, EPS_R, LATTICE = 300.0, 15.0, 0.61
WARP, SIDE_VALLEY = 0.7, 0.7                       # gamma3-gamma2; eV above edge
KT = const.k * TEMPERATURE / const.e
P = np.sqrt(A * EP)
rng = np.random.default_rng(7)

# ---------- angular momentum and Hamiltonian ----------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
orbital = np.zeros((3, 3, 3), complex)
for i, j, l in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    orbital[i, j, l], orbital[i, l, j] = -1j, 1j
JP = np.array([np.kron(orbital[i], np.eye(2)) + np.kron(np.eye(3), pauli[i] / 2)
               for i in range(3)])
J8 = np.zeros((3, 8, 8), complex)
J8[:, :2, :2] = pauli / 2
J8[:, 2:, 2:] = JP
PROJ32 = (sum(j @ j for j in JP) - 0.75 * np.eye(6)) / 3
L_SIGMA = sum(np.kron(orbital[i], pauli[i]) for i in range(3))


def hamiltonian(k, warp=0.0):
    k = np.asarray(k, float)
    ksq = k @ k
    h = A * ksq * np.eye(8, dtype=complex)
    h[:2, :2] += GAP * np.eye(2)
    coupling = 1j * P * np.kron(k.reshape(1, 3), np.eye(2))
    h[:2, 2:] += coupling
    h[2:, :2] += coupling.conj().T
    jk = np.tensordot(k, JP, 1)
    mass = -A * (1 + 1 / MH) * 0.5 * (jk @ jk - ksq / 4 * np.eye(6))
    block = mass
    if warp:
        diag = sum(k[i]**2 * JP[i] @ JP[i] for i in range(3)) - 1.25 * ksq * np.eye(6)
        off = sum(k[i] * k[j] * (JP[i] @ JP[j] + JP[j] @ JP[i])
                  for i, j in [(0, 1), (1, 2), (0, 2)])
        block = block + 2 * A * warp * (-0.6 * diag + 0.4 * off)
    h[2:, 2:] += SPLIT / 3 * (L_SIGMA - np.eye(6)) + PROJ32 @ block @ PROJ32
    return h


def states(k, warp=0.0):
    """Light-hole, heavy-hole and conduction doublets, ordered by energy."""
    v = np.linalg.eigh(hamiltonian(k, warp))[1]
    return v[:, 2:4], v[:, 4:6], v[:, 6:8]


def overlap_sum(a, b):
    return np.sum(abs(a.conj().T @ b)**2)


def unit(v):
    v = np.asarray(v, float)
    return v / np.linalg.norm(v)


# ---------- closed forms ----------
def shifted_energy(k):
    """Conduction energy without the free-electron term, from the cubic."""
    y = P**2 * k**2
    roots = np.roots([1, SPLIT - GAP, -GAP * SPLIT - y, -2 * y * SPLIT / 3])
    return max(roots.real)


def eps_c(k):
    return shifted_energy(k) + A * k**2 - GAP


def weights(k):
    e, y = shifted_energy(k), P**2 * k**2
    return 2 * y / (3 * e**2), y / (3 * (e + SPLIT)**2)


def b2(k):
    three_half, one_half = weights(k)
    return three_half / (1 + three_half + one_half)


def slope_c(k):
    e = shifted_energy(k)
    s = 2 / (3 * e) + 1 / (3 * (e + SPLIT))
    return 2 * P**2 * k * s / (1 + sum(weights(k))) + 2 * A * k


MC = 1 / (1 + EP / 3 * (2 / GAP + 1 / (GAP + SPLIT)))

# ---------- tests: symmetry, orthogonality, angular law ----------
worst_collinear = 0.0
for _ in range(40):
    n, m = unit(rng.normal(size=3)), unit(rng.normal(size=3))
    ka, kb = rng.uniform(0.05, 0.9, 2)
    h, helicity = hamiltonian(ka * n), np.tensordot(n, J8, 1)
    assert np.allclose(h @ helicity, helicity @ h, atol=1e-12)
    _, heavy, cond = states(ka * n)
    for doublet, value in [(heavy, 2.25), (cond, 0.25)]:
        assert np.allclose(helicity @ helicity @ doublet, value * doublet, atol=1e-9)
    energies = np.linalg.eigvalsh(h)
    assert abs(energies[7] - GAP - eps_c(ka)) < 1e-10
    assert abs(energies[5] + A * ka**2 / MH) < 1e-10
    for sign in (1, -1):
        value = overlap_sum(states(sign * kb * n)[1], cond)
        worst_collinear = max(worst_collinear, value)
    sin2 = 1 - (n @ m)**2
    assert abs(overlap_sum(states(kb * m)[1], cond) - 1.5 * b2(ka) * sin2) < 1e-9
    d = 1e-4
    numeric = (np.linalg.eigvalsh(hamiltonian((ka + d) * n))[7]
               - np.linalg.eigvalsh(hamiltonian((ka - d) * n))[7]) / (2 * d)
    assert abs(numeric - slope_c(ka)) < 1e-6
assert worst_collinear < 1e-18
small = 1e-3
assert abs(eps_c(small) / (A * small**2 / MC) - 1) < 1e-3

# ---------- test: Coulomb element as a sum over reciprocal vectors ----------
cells, points = 5, 12
length = cells * points
x = np.arange(length)
u = rng.normal(size=(4, points)) + 1j * rng.normal(size=(4, points))
u[3] -= u[1] * np.vdot(u[1], u[3]) / np.vdot(u[1], u[1])   # state 4 orthogonal to 2
u /= np.linalg.norm(u, axis=1)[:, None]
n_k = [1, 2, 4, -1]
psi = [np.exp(2j * np.pi * n_k[s] * x / length) * np.tile(u[s], cells)
       / np.sqrt(cells) for s in range(4)]
w = np.exp(-np.minimum(x, length - x) / 3)
w_matrix = w[(x[:, None] - x[None, :]) % length]
real_space = (psi[2].conj() * psi[0]) @ w_matrix @ (psi[3].conj() * psi[1])
w_fourier, cell_x, terms = np.fft.fft(w), np.arange(points), []
for g in range(points):
    phase = np.exp(2j * np.pi * g * cell_x / points)
    terms.append(w_fourier[(n_k[2] - n_k[0] + g * cells) % length] / length
                 * np.sum(u[2].conj() * u[0] * phase)
                 * np.sum(u[3].conj() * u[1] * phase.conj()))
assert abs(sum(terms) - real_space) < 1e-12
assert abs(terms[0]) < 1e-14 and abs(real_space) > 1e-6


# ---------- threshold: velocity matching against free minimisation ----------
def hole_k(k):
    return MH * slope_c(k) / (2 * A)


def balance(k):
    kh = hole_k(k)
    return eps_c(2 * k + kh) - GAP - 2 * eps_c(k) - A * kh**2 / MH


k_el = brentq(balance, 1e-4, 0.08, xtol=1e-14)
k_hole = hole_k(k_el)
k_high = 2 * k_el + k_hole
e_hole = A * k_hole**2 / MH
threshold = 2 * eps_c(k_el) + e_hole


def free_minimum(cond_energy, hole_energy):
    def total(v):
        return cond_energy(v[:3]) + cond_energy(v[3:6]) + hole_energy(v[6:])

    def mismatch(v):
        return cond_energy(v[:3] + v[3:6] - v[6:]) - GAP - total(v)
    best = None
    for _ in range(8):
        res = minimize(lambda v: 100 * total(v), rng.normal(size=9) * 0.2,
                       method="SLSQP", bounds=[(-0.7, 0.7)] * 9,
                       constraints={"type": "eq", "fun": mismatch},
                       options={"ftol": 1e-12, "maxiter": 200})
        if abs(mismatch(res.x)) < 1e-7 and (best is None or total(res.x) < best[0]):
            best = (total(res.x), res.x)
    assert best is not None
    return best


free_f, free_v = free_minimum(
    lambda k: np.linalg.eigvalsh(hamiltonian(k))[7] - GAP,
    lambda k: -np.linalg.eigvalsh(hamiltonian(k))[5])
assert abs(free_f - threshold) < 1e-6
axis = -unit(free_v[6:])
worst_sine = max(np.linalg.norm(np.cross(axis, unit(free_v[s:s + 3]))) for s in (0, 3))
assert worst_sine < 0.02
assert free_v[:3] @ axis > 0 and free_v[3:6] @ axis > 0
mu = MC / MH
parabolic = GAP * mu / (1 + mu)
free_parabolic = free_minimum(lambda k: A * (k @ k) / MC, lambda k: A * (k @ k) / MH)[0]
assert abs(free_parabolic - parabolic) < 1e-6


# ---------- sixteen spin amplitudes, direct minus exchange ----------
def rms_amplitude(k1, k2, k4, warp=0.0):
    k3 = k1 + k2 - k4
    c1, c2, c3 = (states(k, warp)[2] for k in (k1, k2, k3))
    h4 = states(k4, warp)[1]

    def screened(q):
        return COULOMB / (EPS_R * (q @ q))
    direct = screened(k1 - k3) * np.einsum("ca,db->cdab", c3.conj().T @ c1, h4.conj().T @ c2)
    exchange = screened(k2 - k3) * np.einsum("cb,da->cdab", c3.conj().T @ c2, h4.conj().T @ c1)
    return np.sqrt(np.mean(abs(direct - exchange)**2))


def at_threshold(direction, warp=0.0):
    n = unit(direction)
    return rms_amplitude(k_el * n, k_el * n, -k_hole * n, warp)


m_threshold = max(at_threshold(rng.normal(size=3)) for _ in range(20))
assert m_threshold < 1e-9

# one kT above threshold: same hole wavevector, electrons opened by +-angle
k_off = brentq(lambda k: eps_c(k) - eps_c(k_el) - KT / 2, k_el, 0.5)
k_high_off = brentq(lambda k: eps_c(k) - GAP - threshold - KT, 0.1, 2.0)
cosine = (k_high_off - k_hole) / (2 * k_off)
assert -1 < cosine < 1
angle = np.arccos(cosine)
k1 = k_off * np.array([np.sin(angle), 0, cosine])
k2 = k_off * np.array([-np.sin(angle), 0, cosine])
k4 = np.array([0, 0, -k_hole])
top = [np.linalg.eigvalsh(hamiltonian(k))[7] for k in (k1, k2, k1 + k2 - k4)]
assert abs(top[0] + top[1] - top[2] - np.linalg.eigvalsh(hamiltonian(k4))[5]) < 1e-9
m_off = rms_amplitude(k1, k2, k4)
overlap_off = overlap_sum(states(k4)[1], states(k2)[2])
assert m_off > 1e-3

# light holes do not share the zero
z = np.array([0, 0, 1.0])
light_overlap = overlap_sum(states(-k_hole * z)[0], states(k_el * z)[2])
assert light_overlap > 1e-3

# ---------- neglected effects ----------
# Warping acts within J=3/2 only, and the wavevectors keep their isotropic threshold
# lengths. The threshold of the warped bands lies along [111], where the zero survives.
assert at_threshold([0, 0, 1], WARP) < 1e-9 and at_threshold([1, 1, 1], WARP) < 1e-9
m_110 = at_threshold([1, 1, 0], WARP)
assert m_110 > 1e-5
m_warp_rms = np.sqrt(np.mean([at_threshold(rng.normal(size=3), WARP)**2
                              for _ in range(400)]))
g_min = 2 * np.pi * np.sqrt(3) / LATTICE
m_umklapp = COULOMB / g_min**2
density = 2 * (MC * KT / (4 * np.pi * A))**1.5 * 1e21
q_transfer = k_high - k_el

print(f"Input band gap: {GAP:.2f} eV")
print(f"Input spin-orbit splitting: {SPLIT:.2f} eV")
print(f"Input Kane energy: {EP:.1f} eV")
print(f"Input heavy-hole mass: {MH:.2f} m0")
print(f"Input temperature: {TEMPERATURE:.0f} K")
print(f"Input static dielectric constant: {EPS_R:.0f}")
print(f"Input lattice constant: {LATTICE:.2f} nm")
print(f"Input warping gamma3-gamma2: {WARP:.1f}")
print(f"Input side-valley height above conduction edge: {SIDE_VALLEY:.1f} eV")
print(f"hbar^2/(2 m0): {A:.5f} eV nm^2")
print(f"Kane coupling P: {P:.4f} eV nm")
print(f"Gap wavelength: {const.h*const.c/const.e/GAP*1e6:.2f} um")
print(f"Thermal energy kT: {KT*1e3:.2f} meV")
print(f"Conduction edge mass: {MC:.4f} m0")
print(f"Largest collinear heavy-hole overlap sum (40 random lines): {worst_collinear:.1e}")
print(f"Threshold wavevector of electrons 1 and 2: {k_el:.4f} 1/nm")
print(f"Threshold wavevector length of state 4: {k_hole:.4f} 1/nm")
print(f"Threshold wavevector of electron 3: {k_high:.4f} 1/nm")
print(f"Common speed times hbar: {slope_c(k_el):.4f} eV nm")
print(f"Threshold kinetic energy of electron 1 or 2: {eps_c(k_el)*1e3:.3f} meV")
print(f"Threshold hole energy: {e_hole*1e3:.2f} meV")
print(f"Threshold total kinetic energy: {threshold*1e3:.2f} meV")
print(f"Same, free minimisation over three vectors: {free_f*1e3:.2f} meV")
print(f"Largest sine between vectors at free minimum: {worst_sine:.1e}")
print(f"Parabolic-band threshold: {parabolic*1e3:.2f} meV")
print(f"Energy of electron 3 above conduction edge: {eps_c(k_high):.4f} eV")
print(f"Transferred wavevector at threshold: {q_transfer:.4f} 1/nm")
print(f"Screened Coulomb factor at threshold: {COULOMB/EPS_R/q_transfer**2:.3f} eV nm^3")
print(f"J=3/2 weight b2 of electron 2 at threshold: {b2(k_el):.5f}")
print(f"Light-hole overlap sum at threshold wavevectors: {light_overlap:.4f}")
print(f"RMS amplitude at threshold: {m_threshold:.1e} eV nm^3")
print(f"One kT above: wavevector of electrons 1 and 2: {k_off:.4f} 1/nm")
print(f"One kT above: wavevector of electron 3: {k_high_off:.4f} 1/nm")
print(f"One kT above: angle of electrons to axis: {np.degrees(angle):.1f} deg")
print(f"One kT above: b2 of electron 2: {b2(k_off):.4f}")
print(f"One kT above: heavy-hole overlap sum: {overlap_off:.4f}")
print(f"One kT above: RMS amplitude: {m_off:.4f} eV nm^3")
print(f"Warping, [110] at isotropic threshold wavevectors (not the warped threshold): RMS amplitude: {m_110:.4f} eV nm^3")
print(f"Warping, same wavevector lengths, RMS over 400 directions: {m_warp_rms:.4f} eV nm^3")
print(f"Shortest reciprocal vector: {g_min:.2f} 1/nm")
print(f"One G term, unscreened, unit form factors: {m_umklapp:.4f} eV nm^3")
print(f"Side valley minus energy of electron 3: {SIDE_VALLEY-eps_c(k_high):.3f} eV")
print(f"Effective density of states, parabolic conduction band with edge mass: {density:.2e} cm^-3")
print("verified")
```

Running it gives:

```
Input band gap: 0.35 eV
Input spin-orbit splitting: 0.40 eV
Input Kane energy: 18.0 eV
Input heavy-hole mass: 0.40 m0
Input temperature: 300 K
Input static dielectric constant: 15
Input lattice constant: 0.61 nm
Input warping gamma3-gamma2: 0.7
Input side-valley height above conduction edge: 0.7 eV
hbar^2/(2 m0): 0.03810 eV nm^2
Kane coupling P: 0.8281 eV nm
Gap wavelength: 3.54 um
Thermal energy kT: 25.85 meV
Conduction edge mass: 0.0231 m0
Largest collinear heavy-hole overlap sum (40 random lines): 1.1e-29
Threshold wavevector of electrons 1 and 2: 0.0347 1/nm
Threshold wavevector length of state 4: 0.5958 1/nm
Threshold wavevector of electron 3: 0.6652 1/nm
Common speed times hbar: 0.1135 eV nm
Threshold kinetic energy of electron 1 or 2: 1.981 meV
Threshold hole energy: 33.81 meV
Threshold total kinetic energy: 37.77 meV
Same, free minimisation over three vectors: 37.77 meV
Largest sine between vectors at free minimum: 3.1e-07
Parabolic-band threshold: 19.11 meV
Energy of electron 3 above conduction edge: 0.3878 eV
Transferred wavevector at threshold: 0.6305 1/nm
Screened Coulomb factor at threshold: 3.035 eV nm^3
J=3/2 weight b2 of electron 2 at threshold: 0.00443
Light-hole overlap sum at threshold wavevectors: 0.3257
RMS amplitude at threshold: 5.9e-16 eV nm^3
One kT above: wavevector of electrons 1 and 2: 0.0968 1/nm
One kT above: wavevector of electron 3: 0.6970 1/nm
One kT above: angle of electrons to axis: 58.5 deg
One kT above: b2 of electron 2: 0.0311
One kT above: heavy-hole overlap sum: 0.0339
One kT above: RMS amplitude: 0.2760 eV nm^3
Warping, [110] at isotropic threshold wavevectors (not the warped threshold): RMS amplitude: 0.0342 eV nm^3
Warping, same wavevector lengths, RMS over 400 directions: 0.0338 eV nm^3
Shortest reciprocal vector: 17.84 1/nm
One G term, unscreened, unit form factors: 0.0569 eV nm^3
Side valley minus energy of electron 3: 0.312 eV
Effective density of states, parabolic conduction band with edge mass: 8.81e+16 cm^-3
verified
```
